## Series RLC waveforms of electrostatic discharge models

### Premises and conventions

A charged body that discharges through a conducting path is represented by a capacitance $C$, an inductance $L$ and a resistance $R$ in series. In a charged-device model, $C$ is the capacitance of the device to its surroundings, and $L$ and $R$ belong to the path that grounds one of its pins. The derivation rests on four premises.

1. $C$, $L$ and $R$ are positive and constant during the discharge.
2. The capacitor holds the charge $CV$, with $V>0$, until a switch closes at $t=0$.
3. No current flows before $t=0$, and no source acts afterwards.
4. The total resistance is $R=R_s+R_d$. The load $R_d$ is the element whose stress is wanted, and $R_s$ collects all other resistance of the loop.

Let $q(t)$ be the charge left on the capacitor. The current $i$ is counted positive when it discharges the capacitor, so that

$$
i=-\frac{dq}{dt}.
$$

Kirchhoff's voltage law equates the capacitor voltage to the voltages across the inductance and the resistance:

$$
\frac{q}{C}=L\frac{di}{dt}+Ri .
\tag{1}
$$

The voltage across the inductance is finite, so the current cannot jump, and $i(0)=0$. Equation (1) at $t=0$, with $q(0)=CV$, then gives the initial slope:

$$
i(0)=0,\qquad \left.\frac{di}{dt}\right|_{0}=\frac{V}{L}.
\tag{2}
$$

### Reduction to an undamped equation

Differentiating (1), inserting $dq/dt=-i$ and dividing by $L$ gives

$$
\frac{d^2i}{dt^2}+2\gamma\frac{di}{dt}+\omega_0^2\,i=0,
\qquad
\gamma=\frac{R}{2L},\quad \omega_0=\frac{1}{\sqrt{LC}} .
\tag{3}
$$

The ratio of the two rates is the damping ratio

$$
z=\frac{\gamma}{\omega_0}=\frac R2\sqrt{\frac CL}.
\tag{4}
$$

Now write $i(t)=e^{-\gamma t}f(t)$. The derivatives are

$$
i'=e^{-\gamma t}(f'-\gamma f),\qquad
i''=e^{-\gamma t}(f''-2\gamma f'+\gamma^2 f).
$$

In (3) the terms in $f'$ cancel, and what remains is

$$
f''+(\omega_0^2-\gamma^2)f=0,\qquad f(0)=0,\quad f'(0)=\frac VL .
\tag{5}
$$

The sign of $\omega_0^2-\gamma^2$ separates three cases. The border $z=1$ lies at $R=2\sqrt{L/C}$. In each case an extremum of the current requires $i'=0$, which is the condition

$$
f'(t)=\gamma f(t).
\tag{6}
$$

### Underdamped discharge, $R<2\sqrt{L/C}$

Here $0<z<1$. Set $z=\cos\theta$ with $0<\theta<\pi/2$, and define

$$
\omega_d=\sqrt{\omega_0^2-\gamma^2}=\omega_0\sqrt{1-z^2}=\omega_0\sin\theta .
$$

The solution of (5) is $f=(V/L\omega_d)\sin\omega_d t$, and therefore

$$
i(t)=\frac{V}{L\omega_d}\,e^{-\gamma t}\sin\omega_d t .
\tag{7}
$$

Condition (6) becomes $\cot\omega_d t=\gamma/\omega_d=\cot\theta$. Its positive solutions are $\omega_d t_n=\theta+n\pi$ with $n=0,1,2,\dots$. At these times $\sin\omega_d t_n=(-1)^n\sin\theta$ and $\gamma t_n=(\theta+n\pi)\cot\theta$. Since $L\omega_d=L\omega_0\sin\theta$ and $1/(L\omega_0)=\sqrt{C/L}$, the factor $\sin\theta$ cancels:

$$
i(t_n)=(-1)^n\,V\sqrt{\frac CL}\;e^{-\theta\cot\theta}\,e^{-n\pi\cot\theta}.
\tag{8}
$$

The magnitudes fall with $n$ because $\cot\theta>0$, so the first extremum is the largest. With $\theta=\arccos z$ and $\cot\theta=z/\sqrt{1-z^2}$, its time and height are

$$
t_p=\frac{\arccos z}{\omega_0\sqrt{1-z^2}},\qquad
I_p=V\sqrt{\frac CL}\,\exp\!\left[-\frac{z\arccos z}{\sqrt{1-z^2}}\right].
\tag{9}
$$

The next extremum has the opposite sign. Its magnitude relative to the first is

$$
r=\frac{|i(t_1)|}{I_p}=\exp\!\left[-\frac{\pi z}{\sqrt{1-z^2}}\right].
\tag{10}
$$

The charge follows by inserting (7) in (1). The inductive term is $Li'=Ve^{-\gamma t}[\cos\omega_dt-(\gamma/\omega_d)\sin\omega_dt]$, and the resistive term is $Ri=2\gamma Li=Ve^{-\gamma t}(2\gamma/\omega_d)\sin\omega_dt$. Their sum gives

$$
q(t)=CV e^{-\gamma t}\left[\cos\omega_dt+\frac{\gamma}{\omega_d}\sin\omega_dt\right].
\tag{11}
$$

The current first returns to zero at $t=\pi/\omega_d$, where $q=-rCV$. The first current pulse thus carries the charge $(1+r)CV$, which exceeds the initial charge. The reverse pulse begins with the capacitor charged in the opposite sense.

### Critical damping, $R=2\sqrt{L/C}$

For $\gamma=\omega_0$, equation (5) reduces to $f''=0$, so $f=Vt/L$ and

$$
i(t)=\frac{Vt}{L}\,e^{-\omega_0t}.
\tag{12}
$$

Condition (6) reads $1=\omega_0t$. The peak is $I_p=(V/e)\sqrt{C/L}$ at $t_p=1/\omega_0$, where $e$ is the base of natural logarithms. Equation (9) tends to the same values for $z\to1$, because $\theta/\sin\theta\to1$ and $\theta\cot\theta\to1$ as $\theta\to0$.

### Overdamped discharge, $R>2\sqrt{L/C}$

Here $z>1$. Set $z=\cosh u$ with $u>0$, and define $\kappa=\sqrt{\gamma^2-\omega_0^2}=\omega_0\sinh u$. The solution of (5) is $f=(V/L\kappa)\sinh\kappa t$. Writing the hyperbolic sine as exponentials gives

$$
i(t)=\frac{V}{2L\kappa}\left(e^{-\lambda_-t}-e^{-\lambda_+t}\right),
\qquad
\lambda_\pm=\gamma\pm\kappa=\omega_0e^{\pm u}.
\tag{13}
$$

Both rates are positive, and the current keeps one sign. Condition (6) becomes $\coth\kappa t=\gamma/\kappa=\coth u$, with the single solution $\kappa t_p=u$. Insertion in $i=e^{-\gamma t}f$ gives

$$
t_p=\frac{u}{\omega_0\sinh u},\qquad
I_p=V\sqrt{\frac CL}\;e^{-u\coth u},\qquad u=\operatorname{arcosh}z .
\tag{14}
$$

### The limit of large resistance

The small parameter for $R\gg2\sqrt{L/C}$ is

$$
\varepsilon=\frac{L}{R^2C}=\frac1{4z^2}.
$$

It is the ratio of the time $L/R$ to the time $RC$. With $\sigma=\sqrt{1-4\varepsilon}$ one has $\kappa=\gamma\sqrt{1-1/z^2}=\gamma\sigma$. The fast rate follows directly, and the slow one follows from the product $\lambda_+\lambda_-=\omega_0^2=1/(LC)$:

$$
\lambda_+=\frac RL\,\frac{1+\sigma}{2},\qquad
\lambda_-=\frac1{RC}\,\frac{2}{1+\sigma},\qquad
\frac{V}{2L\kappa}=\frac{V}{R\sigma}.
\tag{15}
$$

For $\varepsilon\to0$, $\sigma\to1$, and to leading order the waveform is

$$
i(t)\simeq\frac VR\left(e^{-t/(RC)}-e^{-Rt/L}\right).
\tag{16}
$$

The two time constants describe separate parts of the pulse.

- **Rise.** At fixed $Rt/L$ the first exponential tends to 1, and $i\to(V/R)(1-e^{-Rt/L})$. The time constant is $L/R$. One tenth and nine tenths of $V/R$ are reached at $Rt/L=\ln(10/9)$ and $Rt/L=\ln10$, so the rise time between these two levels tends to $(L/R)\ln9$.
- **Decay.** At fixed $t/(RC)>0$ the second exponential tends to 0, and $i\to(V/R)e^{-t/(RC)}$. The time constant is $RC$.

The peak height needs (14), because $t_p$ lies between these two time scales. Let $\rho=\lambda_-/\lambda_+=e^{-2u}$. Then

$$
R\sqrt{\frac CL}=2\cosh u=\rho^{-1/2}(1+\rho),\qquad
e^{-u\coth u}=\rho^{\frac{1+\rho}{2(1-\rho)}} .
$$

Multiplying the two and collecting the exponents of $\rho$ gives

$$
\frac{RI_p}{V}=(1+\rho)\,\rho^{\,\rho/(1-\rho)} .
\tag{17}
$$

The logarithm of the right-hand side is $\rho(1+\ln\rho)+O(\rho^2|\ln\rho|)$. From (15), $\rho=4\varepsilon/(1+\sigma)^2=\varepsilon+O(\varepsilon^2)$. Hence

$$
\frac{RI_p}{V}=1-\varepsilon\left(\ln\frac1\varepsilon-1\right)+O\!\left(\varepsilon^2\ln^2\varepsilon\right).
\tag{18}
$$

The peak therefore tends to $V/R$ from below as $\varepsilon\to0$.

### Bounds on the peak and its dependence on resistance

At the first peak $di/dt=0$, and (1) reduces to

$$
RI_p=\frac{q(t_p)}{C}.
\tag{19}
$$

The current is positive for $0<t<t_p$, so $q(t_p)<CV$. The exponents in (9), (12) and (14) are negative. Together these facts give, for every $R>0$,

$$
I_p<\frac VR,\qquad I_p<V\sqrt{\frac CL}.
\tag{20}
$$

The peak also falls steadily as $R$ grows at fixed $C$, $L$ and $V$. In the two noncritical cases the relevant derivatives are

$$
\frac{d}{d\theta}(\theta\cot\theta)=\frac{\tfrac12\sin2\theta-\theta}{\sin^2\theta}<0,\qquad
\frac{d}{du}(u\coth u)=\frac{\tfrac12\sinh2u-u}{\sinh^2u}>0 ,
$$

because $\sin x<x<\sinh x$ for $x>0$. A larger $R$ means a smaller $\theta$ or a larger $u$, and both make the exponential factor smaller. The two branches join continuously at critical damping.

### Energy in the load

Multiply (1) by $i$ and use $i=-dq/dt$ on the left:

$$
-\frac{d}{dt}\left(\frac{q^2}{2C}\right)=\frac{d}{dt}\left(\frac{Li^2}{2}\right)+Ri^2 .
\tag{21}
$$

In all three cases $i$ and $di/dt$ decay to zero, and by (1) so does $q$. Integration from $0$ to $\infty$ leaves

$$
\int_0^\infty i^2\,dt=\frac{CV^2}{2R}.
\tag{22}
$$

The same current flows through $R_s$ and $R_d$. The energy dissipated in the load is $R_d$ times this integral:

$$
E_d=\frac{CV^2}{2}\,\frac{R_d}{R_s+R_d}.
\tag{23}
$$

The inductance has dropped out: it shapes the pulse but leaves the total energy in the load unchanged.

The part delivered before the peak does depend on $L$. Integrating (21) from $0$ to $t_p$ and inserting $q(t_p)=RCI_p$ from (19) gives

$$
E_d(t_p)=\frac{R_d}{R}\left[\frac{CV^2}{2}-\frac{(R^2C+L)\,I_p^2}{2}\right].
\tag{24}
$$

The subtracted term is the energy still stored in the capacitor and the inductance at the moment of the peak.

### Numerical illustration: a charged device

A model device of capacitance 10 pF is charged to 500 V and discharges through an inductance of 5 nH. The load is an on-chip clamp, represented by an assumed constant resistance $R_d$ = 2 Ω. The rest of the loop has an assumed resistance $R_s$ = 20 Ω, so that $R$ = 22.0 Ω.

**Regime.** The border of oscillation lies at $2\sqrt{L/C}$ = 44.7 Ω. The total resistance is smaller, and the discharge is underdamped with $z$ = 0.492.

**Peak.** The undamped amplitude is $V\sqrt{C/L}$ = 22.4 A, and the exponential factor in (9) is 0.550. The results are

- peak current $I_p$ = 12.3 A,
- time of the peak $t_p$ = 0.271 ns,
- peak voltage across the clamp $R_dI_p$ = 24.6 V.

The large-resistance expression $V/R$ would give 22.7 A, which is 1.85 times the peak of this model.

**Reverse pulse.** Equation (10) gives $r$ = 0.169, so the current swings to −2.09 A after the first pulse.

**Energy.** The capacitor initially stores 1250 nJ. By (23) the clamp receives $E_d$ = 114 nJ of it, and by (24) 45.9 nJ of this amount arrives before the current peak.